# The direction-dependent Coulomb term at zero wavevector and depolarization factors: a numerical check

```python
# Result under test: a polarization wave of rms value P has the mean energy
# density 2 pi (q.P)^2/q^2,
# whose q -> 0 limit depends on direction. Weighting the directions with the
# shape function of a spheroid gives its depolarization factor N (sphere 1/3,
# slab -> 1, needle -> 0) and the macroscopic field -4 pi N P. Omitting the
# q = 0 term of a lattice sum corresponds to zero macroscopic field.
# Symbols: a, c lattice constants; p dipole along z; P = p/volume;
# r = (semi-axis along z)/(semi-axis across z) of a spheroidal body.
# Hartree atomic units, 4 pi eps0 = 1.
import numpy as np
from scipy.integrate import quad, trapezoid
from scipy.special import erfc, spherical_jn
from scipy.constants import physical_constants as pc

pi = np.pi
HARTREE_MEV = 1000 * pc['Hartree energy in eV'][0]
FIELD_V_NM = pc['atomic unit of electric field'][0] * 1e-9
POL_C_M2 = pc['elementary charge'][0] / pc['Bohr radius'][0]**2


def factor_closed(r):
    """Closed form of the depolarization factor along the symmetry axis."""
    if abs(r - 1) < 1e-9:
        return 1 / 3
    if r > 1:
        s = np.sqrt(r * r - 1)
        return (r / s * np.arctanh(s / r) - 1) / s**2
    t = np.sqrt(1 - r * r)
    return (1 - r / t * np.arctan(t / r)) / t**2


def factor_directions(r):
    """Weighted average of cos^2 over the directions of q."""
    return quad(lambda m: m * m / (m * m + r * r * (1 - m * m)), 0, 1,
                limit=300)[0]


def factor_surface_charge(r, fx, fz):
    """Factor from the Coulomb field of the surface charge P.n at an
    inner point (fx * semi-axis across, 0, fz * semi-axis along)."""
    across, along = 1.0, r
    u, wu = np.polynomial.legendre.leggauss(400)
    phi = 2 * pi * np.arange(400) / 400
    U, F = np.meshgrid(u, phi, indexing='ij')
    rho = across * np.sqrt(1 - U**2)
    charge = across**2 * U * wu[:, None] * 2 * pi / 400
    dx = fx * across - rho * np.cos(F)
    dy = -rho * np.sin(F)
    dz = fz * along - along * U
    field = np.sum(charge * dz / (dx**2 + dy**2 + dz**2)**1.5)
    return -field / (4 * pi)


def fourier_energy_density(r):
    """Energy per volume at P = 1 from the full q integral with the
    explicit shape function of a spheroid with semi-axes 1, 1, r."""
    volume = 4 * pi * r / 3
    qmax = 400.0
    q = np.linspace(1e-8, qmax, 40001)
    nodes, weights = np.polynomial.legendre.leggauss(40)
    total = 0.0
    for m, wm in zip(nodes, weights):
        g = np.sqrt(1 - m * m + r * r * m * m)
        shape = volume * 3 * spherical_jn(1, q * g) / (q * g)
        radial = trapezoid(q**2 * shape**2, q)
        radial += volume**2 * 9 / (2 * g**4 * qmax)  # mean tail beyond qmax
        total += wm * 2 * pi * m * m * radial
    return total * 2 * pi / (2 * pi)**3 / volume


def ewald_energy(a, c, p, q):
    """Mean energy per cell of dipoles along z with rms value p, modulated
    as a cosine with wavevector q; a term with G + q = 0 is omitted."""
    vol = a * a * c
    eta = np.sqrt(pi) / vol**(1 / 3)
    i = np.arange(-6, 7)
    idx = np.array(np.meshgrid(i, i, i, indexing='ij')).reshape(3, -1).T
    k = idx * (2 * pi / np.array([a, a, c])) + np.asarray(q, float)
    k2 = np.sum(k**2, axis=1)
    keep = k2 > 1e-20
    k, k2 = k[keep], k2[keep]
    recip = 2 * pi / vol * np.sum((p * k[:, 2])**2 / k2
                                  * np.exp(-k2 / (4 * eta**2)))
    R = idx[np.any(idx != 0, axis=1)] * np.array([a, a, c])
    d2 = np.sum(R**2, axis=1)
    d = np.sqrt(d2)
    gauss = 2 * eta / np.sqrt(pi) * np.exp(-d2 * eta**2)
    B = erfc(eta * d) / d**3 + gauss / d2
    C = 3 * erfc(eta * d) / d**5 + gauss * (2 * eta**2 + 3 / d2) / d2
    real = 0.5 * p * p * np.sum(np.cos(R @ np.asarray(q, float))
                                * (B - R[:, 2]**2 * C))
    return recip + real - 2 * eta**3 * p * p / (3 * np.sqrt(pi))


def finite_crystal(a, c, across, along):
    """Lattice points and dipole weights of a spheroidal crystal whose edge
    fades smoothly (a superposition of nested similar spheroids)."""
    nx, nz = int(across / a), int(along / c)
    x = a * np.arange(-nx, nx + 1)
    z = c * np.arange(-nz, nz + 1)
    X, Y, Z = [g.ravel() for g in np.meshgrid(x, x, z, indexing='ij')]
    s = np.sqrt((X**2 + Y**2) / across**2 + Z**2 / along**2)
    w = 0.5 * erfc((s - 0.55) / 0.13)
    w[s > 1] = 0
    return X, Y, Z, w


def dipole_kernel(X, Y, Z):
    """(3 z^2 - R^2)/R^5 with the origin left out."""
    d2 = X**2 + Y**2 + Z**2
    safe = np.where(d2 > 0, d2, 1.0)
    return np.where(d2 > 0, (3 * Z**2 - d2) / safe**2.5, 0.0)


# ---- depolarization factors: directions of q against surface charge
for r in (0.25, 0.5, 1.0, 2.0, 4.0):
    assert abs(factor_directions(r) - factor_closed(r)) < 1e-8
    for fx, fz in ((0, 0), (0.3, 0.4)):
        assert abs(factor_surface_charge(r, fx, fz) - factor_closed(r)) < 1e-6
for r in (0.01, 100.0):
    assert abs(factor_directions(r) - factor_closed(r)) < 1e-7
assert abs(factor_directions(0.01) - (1 - pi * 0.01 / 2)) < 5e-4
assert abs(factor_directions(100.0) - (np.log(200.0) - 1) / 1e4) < 1e-6
energy_fourier = fourier_energy_density(2.0)
energy_surface = 2 * pi * factor_surface_charge(2.0, 0, 0)
assert abs(energy_fourier / energy_surface - 1) < 1e-4

# ---- worked example: tetragonal lattice of dipoles
a, c, p = 8.0, 10.0, 1.0
vol = a * a * c
P = p / vol
unit = 2 * pi * p * p / vol
print(f"a = {a:.1f} bohr, c = {c:.1f} bohr, p = {p:.1f} e bohr")
print(f"cell volume = {vol:.1f} bohr^3")
print(f"P = {P:.7f} e/bohr^2 = {P * POL_C_M2:.5f} C/m^2")
print(f"4 pi P = {4 * pi * P:.6f} a.u. = {4 * pi * P * FIELD_V_NM:.3f} V/nm")
print(f"2 pi P^2 volume = {unit:.6f} Ha = {unit * HARTREE_MEV:.2f} meV")

U0 = ewald_energy(a, c, p, (0, 0, 0))
E0 = -2 * U0 / p
print(f"U0 (singular term omitted) = {U0:.6f} Ha per cell")
print(f"E0 (local field, omitted term) = {E0:.6f} a.u.")

# ---- direction dependence: Ewald against direct sums, then q -> 0
X, Y, Z, w = finite_crystal(a, c, 400.0, 400.0)
kernel = dipole_kernel(X, Y, Z)
print("angle of q to P (deg): U(q->0) (Ha), U(q->0)-U0 (Ha)")
for deg in (0, 45, 90):
    th = np.radians(deg)
    n = np.array([np.sin(th), 0, np.cos(th)])
    q = 0.15 * n
    direct = -0.5 * p * p * np.sum(w * kernel * np.cos(q[0] * X + q[2] * Z))
    assert abs(direct - ewald_energy(a, c, p, q)) < 1e-3 * unit
    limit = ewald_energy(a, c, p, 1e-4 * n)
    assert abs(limit - U0 - unit * np.cos(th)**2) < 1e-5 * unit
    print(f"  {deg:2d}: {limit:.6f}, {limit - U0:.6f}")

# ---- finite crystals: potential drop across a cell and local field
print("finite crystals, fields at the centre in a.u.; direct sum | formula")
for name, r, across, along in (("flat", 0.25, 600.0, 150.0),
                               ("sphere", 1.0, 320.0, 320.0),
                               ("long", 4.0, 160.0, 640.0)):
    N = factor_closed(r)
    X, Y, Z, w = finite_crystal(a, c, across, along)
    local = p * np.sum(w * dipole_kernel(X, Y, Z))
    phi = []
    for z0 in (-c / 2, c / 2):
        dx, dy, dz = 0.3 * a - X, 0.2 * a - Y, z0 - Z
        phi.append(p * np.sum(w * dz / (dx**2 + dy**2 + dz**2)**1.5))
    macro = -(phi[1] - phi[0]) / c
    assert abs(macro + 4 * pi * N * P) < 1e-3 * 4 * pi * P
    assert abs(local - (E0 - 4 * pi * N * P)) < 1e-3 * 4 * pi * P
    print(f" {name}: aspect r = {r:.2f}, N = {N:.5f}")
    print(f"  macroscopic: {macro:.6f} | {-4 * pi * N * P:.6f}")
    print(f"  local: {local:.6f} | {E0 - 4 * pi * N * P:.6f}")

print("approach to the limits, N from the average over directions")
for r in (0.01, 1.0, 100.0):
    N = factor_directions(r)
    print(f"  r = {r:.2f}: N = {N:.6f}, energy = "
          f"{N * unit * HARTREE_MEV:.3f} meV per cell")
print(f"spheroid r = 2, P = 1: energy density from q integral = "
      f"{energy_fourier:.5f}")
print(f"  same from surface charge = {energy_surface:.5f}")

# ---- Brillouin-zone mesh containing q = 0; the exact average is zero
print("zone averages (Ha), q = 0 term omitted | U0/n^3")
for name, cc in (("cubic", a), ("tetragonal", c)):
    v = a * a * cc
    u0 = ewald_energy(a, cc, p, (0, 0, 0))
    for n in (2, 4):
        mean = np.mean([ewald_energy(a, cc, p, 2 * pi / n * np.array(
            [i / a, j / a, k / cc]))
            for i in range(n) for j in range(n) for k in range(n)])
        assert abs(mean - u0 / n**3) < 1e-9
        print(f"  {name}, n = {n}: {mean:.3e} | {u0 / n**3:.3e}")
        if name == "cubic":
            assert abs(mean + 2 * pi * p * p / (3 * v) / n**3) < 1e-9
    needed = -u0 * v / (2 * pi * p * p)
    t, wt = np.polynomial.legendre.leggauss(60)
    t, wt = (t + 1) / 2, wt / 2
    A, B, C = np.meshgrid(t / a, t / a, t / cc, indexing='ij')
    W = wt[:, None, None] * wt[None, :, None] * wt[None, None, :]
    cell_mean = np.sum(W * C**2 / (A**2 + B**2 + C**2))
    print(f"  {name}: factor needed at q = 0: {needed:.5f}")
    print(f"  {name}: mean of cos^2 in mesh cell: {cell_mean:.5f}")
    if name == "cubic":
        assert abs(needed - 1 / 3) < 1e-8
        lorentz = -2 * u0 / p
        assert abs(lorentz - 4 * pi * p / (3 * v)) < 1e-9
        print(f"  cubic: local field with omitted term = {lorentz:.6f} a.u.")
    else:
        assert abs(needed - cell_mean) > 0.05
        assert abs(needed - 1 / 3) > 0.05

print("tests ok")
```

It prints:

```
a = 8.0 bohr, c = 10.0 bohr, p = 1.0 e bohr
cell volume = 640.0 bohr^3
P = 0.0015625 e/bohr^2 = 0.08940 C/m^2
4 pi P = 0.019635 a.u. = 10.097 V/nm
2 pi P^2 volume = 0.009817 Ha = 267.15 meV
U0 (singular term omitted) = -0.001122 Ha per cell
E0 (local field, omitted term) = 0.002244 a.u.
angle of q to P (deg): U(q->0) (Ha), U(q->0)-U0 (Ha)
   0: 0.008695, 0.009817
  45: 0.003787, 0.004909
  90: -0.001122, -0.000000
finite crystals, fields at the centre in a.u.; direct sum | formula
 flat: aspect r = 0.25, N = 0.70364
  macroscopic: -0.013816 | -0.013816
  local: -0.011572 | -0.011572
 sphere: aspect r = 1.00, N = 0.33333
  macroscopic: -0.006545 | -0.006545
  local: -0.004301 | -0.004301
 long: aspect r = 4.00, N = 0.07541
  macroscopic: -0.001481 | -0.001481
  local: 0.000763 | 0.000763
approach to the limits, N from the average over directions
  r = 0.01: N = 0.984490, energy = 263.004 meV per cell
  r = 1.00: N = 0.333333, energy = 89.049 meV per cell
  r = 100.00: N = 0.000430, energy = 0.115 meV per cell
spheroid r = 2, P = 1: energy density from q integral = 1.09053
  same from surface charge = 1.09053
zone averages (Ha), q = 0 term omitted | U0/n^3
  cubic, n = 2: -5.113e-04 | -5.113e-04
  cubic, n = 4: -6.392e-05 | -6.392e-05
  cubic: factor needed at q = 0: 0.33333
  cubic: mean of cos^2 in mesh cell: 0.33333
  cubic: local field with omitted term = 0.008181 a.u.
  tetragonal, n = 2: -1.403e-04 | -1.403e-04
  tetragonal, n = 4: -1.753e-05 | -1.753e-05
  tetragonal: factor needed at q = 0: 0.11429
  tetragonal: mean of cos^2 in mesh cell: 0.26800
tests ok
```
